\section*{Solid angles and the strain in a matched dilational cuboid, part 2}

A strained quantum dot fills the cuboid $|x_i|<a_i$, of volume $|V|$, in an infinite matrix. We want its strain in closed form, and from it the conduction and valence band edges and their dependence on the dot's shape. The axes $1,2,3$ are also written $x,y,z$, and the $a_i$ are half edges.

Dot and matrix are isotropic with the same Lamé constants $\lambda,\mu$ and Poisson ratio $\nu$. In terms of cubic constants, isotropy means $C_{11}=C_{12}+2C_{44}$. Cut free, the dot would take up the uniform strain $\varepsilon_0\delta_{ij}$ relative to the matrix lattice; $\varepsilon_0>0$ means a dot too large for its hole. The interface is coherent. The total strain $\varepsilon_{ij}$ is measured everywhere from the matrix lattice, and the stress in the matrix is $\lambda\delta_{ij}\varepsilon_{kk}+2\mu\varepsilon_{ij}$, summed over $k$.

The theorem, or solid-angle law, states that at every interior point
\begin{equation}
\varepsilon_{ii}=\frac{A}{4\pi}\,\Omega_i\quad\text{(no sum)},\qquad
A=\frac{1+\nu}{1-\nu}\,\varepsilon_0,
\label{theorem}
\end{equation}
where $\Omega_i$ is the solid angle subtended by the two opposite faces $x_i=\pm a_i$. The six solid angles sum to $4\pi$. A face element $dS'$ at distance $R$ from the point, on a face at perpendicular distance $h$, subtends $d\Omega=h\,dS'/R^3$. The law also holds outside if each face's solid angle carries the sign of its perpendicular distance $a_i\mp x_i$.

The displacement is $\mathbf u=\nabla\varphi$, so $\varepsilon_{ij}=\partial_i\partial_j\varphi$. The potential $\varphi$ is harmonic outside the dot, and far away $\varphi\simeq-A|V|/4\pi r$. Subscripts on $\varphi$ denote derivatives. Shear strains vanish on the coordinate axes through the centre.

The law was checked against a numerical integral of Kelvin's point-force solution; the numerical output at the end quotes the largest difference.

\subsection{The solid angle of a rectangle}

\paragraph{Lemma 3.} Let a face lie at perpendicular distance $h\neq0$ from the point, and let $p,q$ be the two axes in its plane. With $X_s=sa_p-x_p$, $Y_t=ta_q-x_q$ and $R_{st}=(X_s^2+Y_t^2+h^2)^{1/2}$,
\begin{equation}
\Omega=\sum_{s,t=\pm1}st\,\arctan\frac{X_sY_t}{hR_{st}} .
\label{corner}
\end{equation}

\paragraph{Proof.} It suffices to show that $F=\arctan g$, with $g=XY/(hR)$, has the mixed derivative $h/R^3$. First,
\begin{align}
\partial_Xg&=\frac Yh\left(\frac1R-\frac{X^2}{R^3}\right)=\frac{Y(Y^2+h^2)}{hR^3},\nonumber\\
1+g^2&=\frac{h^2(X^2+Y^2+h^2)+X^2Y^2}{h^2R^2}=\frac{(X^2+h^2)(Y^2+h^2)}{h^2R^2}.
\end{align}
Dividing the first line by the second gives $\partial_XF=hY/\{R(X^2+h^2)\}$. Then
\begin{equation}
\partial_Y\partial_XF=\frac{h}{X^2+h^2}\left(\frac1R-\frac{Y^2}{R^3}\right)
=\frac{h}{X^2+h^2}\,\frac{X^2+h^2}{R^3}=\frac{h}{R^3}.
\end{equation}
Integration over the rectangle leaves $F$ at the four corners with the signs $st$. $\square$

At the centre the four corners are equivalent and the two faces are equal, so
\begin{equation}
\Omega_z=8\arctan\frac{a_xa_y}{a_z\sqrt{a_x^2+a_y^2+a_z^2}},
\label{centre}
\end{equation}
with $\Omega_x$ and $\Omega_y$ obtained by exchanging the axes.

\subsection{Elastic strain and shape}

The electrons of the dot respond to the distortion of its own lattice. To leading order in $\varepsilon_0$ this is the elastic strain $e_{ij}=\varepsilon_{ij}-\varepsilon_0\delta_{ij}$.

\paragraph{Corollary.} Throughout the dot,
\begin{equation}
\operatorname{Tr}e=A-3\varepsilon_0=\varepsilon_0\frac{(1+\nu)-3(1-\nu)}{1-\nu}
=-\frac{2(1-2\nu)}{1-\nu}\,\varepsilon_0 ,
\label{trace}
\end{equation}
because the six solid angles sum to $4\pi$. The result contains neither the position nor the edge lengths.

Shape decides how this fixed trace is shared. At the centre of a cube equation~(\ref{centre}) gives $8\arctan(1/\sqrt3)=4\pi/3$, so each total strain is $A/3$ and the elastic strain is purely hydrostatic. In a long bar along $z$, $\Omega_z\to0$ at the centre, and for a square section the two transverse strains tend to $A/2$.

For a flat square plate, $a_x=a_y=a$ and $a_z=c\ll a$, the argument of the arctangent is large. Using $\arctan(1/q)=\pi/2-\arctan q$ with $q\simeq\sqrt2\,c/a$,
\begin{equation}
\frac{\varepsilon_{zz}}A=\frac{8}{4\pi}\left(\frac\pi2-\arctan q\right)\simeq1-\frac{2\sqrt2}{\pi}\frac ca .
\label{plate}
\end{equation}
The limit is the coherent film. There the in-plane total strain vanishes, $e_{xx}=e_{yy}=-\varepsilon_0$, and zero normal stress requires $C_{11}e_{zz}+2C_{12}e_{xx}=0$. The total normal strain is then $\varepsilon_0(1+2C_{12}/C_{11})$. Since $C_{12}/C_{11}=\nu/(1-\nu)$ in an isotropic solid, this equals $A$. The approach to the film is linear in $c/a$, so a dot a few times wider than high is still noticeably relaxed.

\subsection{Band edges}

To linear order in strain the conduction edge moves by
\begin{equation}
\Delta E_c=a_c\operatorname{Tr}e .
\end{equation}
By the corollary this shift is uniform in the dot and independent of its proportions. For negative $a_c$ and positive $\varepsilon_0$ it is upward.

The valence edge is described by three $p$-like orbitals with spin. Let $\mathbf L$ be the orbital angular momentum with $L=1$, $\mathbf S$ the spin, both in units of $\hbar$, $b$ the tetragonal deformation potential and $\Delta$ the spin--orbit splitting. At a point without shear strain, and apart from the hydrostatic shift common to all six states,
\begin{equation}
H=-3b\sum_ie_{ii}\left(L_i^2-\tfrac23\right)+\tfrac{2\Delta}{3}\left(\mathbf L\cdot\mathbf S-\tfrac12\right).
\label{ham}
\end{equation}
Energies are electron energies, so the highest level is the valence edge.

\paragraph{Proposition.} If $e_{xx}=e_{yy}$ and $Q=b(e_{zz}-e_{xx})<0$, the gap between the two highest valence pairs is
\begin{equation}
G=-Q-\tfrac12\left(Q-\Delta+\sqrt{\Delta^2+2Q\Delta+9Q^2}\right),\qquad
Q=\frac{bA}{4\pi}(\Omega_z-\Omega_x).
\label{gap}
\end{equation}

\paragraph{Proof.} The misfit $\varepsilon_0$ cancels in $e_{zz}-e_{xx}$, which gives the second formula. With $L_x^2+L_y^2=2-L_z^2$, the sum in equation~(\ref{ham}) becomes
\begin{equation}
e_{xx}\left(\tfrac23-L_z^2\right)+e_{zz}\left(L_z^2-\tfrac23\right)=(e_{zz}-e_{xx})\left(L_z^2-\tfrac23\right).
\end{equation}
The strain energy is thus $-Q$ for $m=\pm1$ and $2Q$ for $m=0$.

The state $|1,\uparrow\rangle$ has $\mathbf L\cdot\mathbf S=\frac12$ and is not mixed with any other. Its energy is $-Q$, and $|{-1},\downarrow\rangle$ is its partner. This is the heavy-hole pair.

The states $|1,\downarrow\rangle$ and $|0,\uparrow\rangle$ are coupled by $\frac12L_-S_+$, whose matrix element is $\sqrt2/2$. In this order
\begin{equation}
H_2=\begin{pmatrix}-Q-\frac23\Delta&\frac{\sqrt2}3\Delta\\[2pt]\frac{\sqrt2}3\Delta&2Q-\frac13\Delta\end{pmatrix}.
\end{equation}
The sum of the diagonal elements is $Q-\Delta$ and their difference is $-3Q-\frac13\Delta$. The squared separation of the eigenvalues is
\begin{equation}
\left(3Q+\tfrac13\Delta\right)^2+4\cdot\tfrac29\Delta^2=9Q^2+2Q\Delta+\Delta^2 ,
\end{equation}
so the levels are $E_\pm=\frac12\{Q-\Delta\pm(9Q^2+2Q\Delta+\Delta^2)^{1/2}\}$. For $Q<0$ the square root is smaller than $\Delta-3Q$, because $(\Delta-3Q)^2$ exceeds its square by $-8Q\Delta>0$. Hence $E_+<-Q$. The heavy-hole pair is highest, and $G=-Q-E_+$. $\square$

For $\Delta\gg|Q|$ the root is $\Delta+Q+O(Q^2/\Delta)$ and $G\to-2Q$, which is linear in the solid angles. For $|Q|\gg\Delta$ it is $3|Q|-\Delta/3$ to first order in $\Delta$, and $G\to2\Delta/3$: strain has separated the $m=0$ orbital, and spin--orbit coupling alone splits the remaining two pairs.

\subsection{Worked example}

Take a dot of $20\times20\times6$ nm with $\varepsilon_0=0.07$, $C_{11}=120$ GPa, $C_{12}=55$ GPa, $a_c=-5$ eV, $b=-1.8$ eV and $\Delta=0.4$ eV. The Poisson ratio is set to $C_{12}/(C_{11}+C_{12})=0.3143$, which keeps the flat-film limit of a cubic crystal with these constants. Then $A=0.07\times1.3143/0.6857=0.1342$.

With half edges 10, 10 and 3 nm the square root in equation~(\ref{centre}) is $\sqrt{209}=14.457$ nm, and
\begin{align}
\Omega_z&=8\arctan\frac{100}{3\times14.457}=9.293\ \text{sr},\nonumber\\
\Omega_x=\Omega_y&=8\arctan\frac{30}{10\times14.457}=1.637\ \text{sr}.
\end{align}
They sum to $4\pi$. The total strains are $\varepsilon_{zz}=0.1342\times9.293/4\pi=0.0992$ and $\varepsilon_{xx}=\varepsilon_{yy}=0.0175$. Thus $\varepsilon_{zz}$ is 74\% of the film value; the estimate (\ref{plate}) gives 73\%.

Moving 2 nm up the $z$ axis changes $\varepsilon_{zz}$ little, to 0.1007. At 8 nm along $x$, close to a side face, $\Omega_x$ has grown to 4.137 sr and $\varepsilon_{xx}$ to 0.0442, while $\varepsilon_{zz}$ has fallen to 0.0767. The trace is the same at all three points.

At the centre $e_{xx}=0.0175-0.07=-0.0525$ and $e_{zz}=0.0292$, with trace $-0.0758$. The conduction edge rises by $5\times0.0758=0.379$ eV. For the valence edge $Q=-1.8\times0.0817=-0.147$ eV, the root in equation~(\ref{gap}) is 0.487 eV, and
\begin{equation}
G=0.147-\tfrac12(-0.147-0.4+0.487)=0.177\ \text{eV}.
\end{equation}
The linear formula $-2Q$ would give 0.294 eV. Here $|Q|$ is not small beside $\Delta$, and the split-off states cannot be left out.

\subsection{What the model neglects}

The effects below were sized one at a time for this dot, with all other settings fixed.

\paragraph{Cubic anisotropy and a softer dot.} These were computed with a Fourier elasticity solver on a periodic cube of side 63 nm with 1 nm voxels, half a voxel from the centre along each axis. For the matched isotropic case, after the uniform strain due to the periodic images was removed, it agreed with the theorem to 0.0002 of $A$. Raising $C_{44}$ from its isotropic value, 32.5 GPa, to 60 GPa at fixed $C_{11}$ and $C_{12}$ moves the conduction edge by $+64$ meV and $G$ by $+8$ meV. Making the isotropic dot 30\% softer than the matrix moves them by $+61$ and $+4$ meV. Mesh and cell size leave these conduction shifts uncertain by about 2 meV and the changes of $G$ by about 1 meV. Both corrections vanish in the flat-film limit, where the strain depends on the elastic constants only through the ratio $C_{12}/C_{11}$ of the dot. In a real dot the conduction shift therefore does change with shape. Between this dot and a film, either correction alone accounts for about 60 meV, and both act in the same direction. The shift should be recomputed when that matters.

\paragraph{Reference lattice.} Measured from the dot's own lattice, the elastic strain is $(1+\varepsilon_{ii})/(1+\varepsilon_0)-1=e_{ii}/(1+\varepsilon_0)$. Division by 1.07 lowers the conduction shift by 25 meV and $G$ by 6 meV.

\paragraph{Free surface.} Let the solid fill $z>0$ with the dot centre at depth $d$, and let $\bar\varphi(x,y,z)=\varphi(x,y,-z)$, which is harmonic in the solid. The surface adds
\begin{equation}
\mathbf u'=(3-4\nu)\nabla\bar\varphi+2\nabla(z\bar\varphi_z)-8(1-\nu)\mathbf e_z\bar\varphi_z .
\end{equation}
Since $\nabla^2(z\bar\varphi_z)=2\bar\varphi_{zz}$, one finds $\nabla\cdot\mathbf u'=-4(1-2\nu)\bar\varphi_{zz}$ and $\nabla^2\mathbf u'=4\nabla\bar\varphi_{zz}$. With $(\lambda+\mu)/\mu=1/(1-2\nu)$ these satisfy $\mu\nabla^2\mathbf u'+(\lambda+\mu)\nabla\nabla\cdot\mathbf u'=0$. At $z=0$, $\bar\varphi_{xz}=-\varphi_{xz}$ and $\bar\varphi_{zz}=\varphi_{zz}$. The added tractions are
\begin{align}
\sigma'_{xz}/\mu&=(5-4\nu)\bar\varphi_{xz}+(4\nu-3)\bar\varphi_{xz}=-2\varphi_{xz},\nonumber\\
\sigma'_{zz}/\mu&=-8\nu\bar\varphi_{zz}+2(4\nu-1)\bar\varphi_{zz}=-2\varphi_{zz},
\end{align}
and likewise for $yz$. They cancel the tractions of $\nabla\varphi$. For $d$ large beside the dot, $\bar\varphi_{zz}\simeq-A|V|/16\pi d^3$ at its centre, and the trace changes by $(1-2\nu)A|V|/4\pi d^3$. At $d=30$ nm the full image field changes the conduction edge by $-1.7$ meV and $G$ by $+0.7$ meV.

\paragraph{Confinement and temperature.} Band edges are not energy levels. With an electron mass of $0.05\,m_e$, hard walls would add 0.25 eV to the electron energy; finite barriers with the same mass add less. The thermal energy at 300 K, 26 meV, is about a seventh of $G$.

\paragraph{The real case.} The parameters are round values in the rough regime of InAs dots buried in GaAs. The elastic constants are close to those of the GaAs matrix; InAs itself is softer and has a larger ratio $C_{12}/C_{11}$. Real dots are often lens-like or pyramidal and intermixed with the matrix. In this model the conduction shift is proportional to misfit, so a uniform 30\% reduction of $\varepsilon_0$ by intermixing, at fixed $a_c$, would lower it by about 0.11 eV. Anisotropy and softness each move it by about a sixth. Both changes are upward, and simple addition gives about 0.12 eV. Referring the strain to the dot's own lattice takes back about 0.03 eV. For these parameters and this aspect ratio the model's 0.38 eV is therefore an underestimate by a little under 0.1 eV, before shape and composition are considered. The larger ratio of InAs, $C_{12}/C_{11}\approx0.54$, acts the other way: in the film limit it gives $5\times2(1-0.54)\times0.07=0.32$ eV, so for very flat InAs dots the model overestimates the shift. Piezoelectric fields away from the centre and strain-dependent elastic constants are also left out. For a flat box-like dot whose centre lies about one base width or more below the surface, the closed formula suits a first estimate of the conduction edge, and of the valence edges on the coordinate axes through the centre. Elsewhere the valence Hamiltonian needs shear terms, which equation~(\ref{ham}) omits and which become large near the edges of the cuboid. Where errors of about 0.1 eV matter, or more for taller dots, in which the anisotropy correction is larger, an anisotropic elastic calculation with the actual shape and composition is needed. The main computed values appear in the numerical output below; the others follow from them or from the inputs by short arithmetic.

\section*{Calculated quantities}
\begin{verbatim}
Inputs (round, rough regime of InAs in GaAs)
edges: 20 x 20 x 6 nm
misfit: 0.070
C11, C12, C44: 120, 55, 60 GPa
Poisson ratio C12/(C11+C12): 0.3143
a_c, b, spin-orbit splitting: -5.0, -1.8, 0.4 eV
electron mass: 0.05 m_e
depth of dot centre: 30 nm
dot/matrix stiffness in softness test: 0.7
Strain law
A = total trace inside: 0.13417
point (0, 0, 0) nm: pair angles x,y,z 1.6369 1.6369 9.2926 sr
  total strain xx,yy,zz: 0.01748 0.01748 0.09921
point (0, 0, 2) nm: pair angles x,y,z 1.5687 1.5687 9.4290 sr
  total strain xx,yy,zz: 0.01675 0.01675 0.10067
point (8, 0, 0) nm: pair angles x,y,z 4.1368 1.2412 7.1884 sr
  total strain xx,yy,zz: 0.04417 0.01325 0.07675
largest law - point-force difference: 1.1e-08 of A
Fourier grid - law difference: 0.0002 of A
film limit of total zz strain: 0.13417
Electronic edges at the centre
elastic strain xx, zz: -0.05252, 0.02921
elastic trace: -0.07583
conduction-edge shift: 0.3792 eV
Q = b(e_zz - e_xx): -0.1471 eV
top valence splitting: 0.1772 eV
same without split-off coupling: 0.2943 eV
Neglected effects: change of conduction edge, valence splitting
cubic anisotropy: +63.9, +7.9 meV
softer dot: +60.7, +3.5 meV
free surface: -1.7, +0.7 meV
dot lattice reference: -24.8, -5.6 meV
surface change of total strain xx, zz: -1.31e-04, 5.97e-04
hard-wall electron confinement: 0.2465 eV
thermal energy at 300 K: 25.9 meV
\end{verbatim}
